# Two-Frequency Capacitance Correction for a Leaky Capacitor with Series Resistance

## 1. A capacitor without leakage

Take a capacitor $C$ in series with a resistance $R_s$, with no leakage. With the time factor $e^{+j\omega t}$, where $\omega=2\pi f$, its impedance is

$$Z=R_s+\frac{1}{j\omega C}=R_s-\frac{j}{\omega C}.$$

A meter in parallel mode represents the same two terminals by a conductance $G_m$ beside a capacitance $C_m$:

$$Y=\frac1Z=G_m+j\omega C_m,\qquad D=\frac{G_m}{\omega C_m}.$$

Multiplying numerator and denominator of $1/Z$ by $\omega C(\omega CR_s+j)$ gives

$$Y=\frac{\omega C}{\omega CR_s-j}=\frac{\omega C(\omega CR_s+j)}{1+(\omega CR_s)^2}.$$

Hence

$$C_m=\frac{C}{1+(\omega CR_s)^2},\qquad D=\omega CR_s,\qquad C_m(1+D^2)=C.$$

The displayed capacitance is too low, but one reading of $C_m$ and $D$ is enough to repair it. Leakage adds an unknown to this combination, and a second frequency removes it.

## 2. The leaky capacitor

Let a differential conductance $G=dI/dV$ lie in parallel with $C$, and let $R_s$ be in series with the pair. The response is linear, there is no series reactance, and $C>0$. Both readings are taken at the same dc bias, with the same $C$ and $G$. With $y=G+j\omega C$,

$$Z=R_s+\frac1y=R_s+\frac{G-j\omega C}{G^2+\omega^2C^2}. \tag{1}$$

To see what the meter displays, write the admittance as

$$Y=\frac{y}{1+R_sy}=\frac{y(1+R_sy^*)}{|1+R_sy|^2}=\frac{y+R_s|y|^2}{|1+R_sy|^2}.$$

The term $R_s|y|^2$ is real, so the imaginary part gives

$$C_m=\frac{C}{(1+GR_s)^2+(\omega CR_s)^2}, \tag{2}$$

and the ratio of real to imaginary part gives

$$D=\frac{G+R_s(G^2+\omega^2C^2)}{\omega C}. \tag{3}$$

For positive $G$ and $R_s$ the denominator of (2) exceeds one. Lowering the frequency removes the term $(\omega CR_s)^2$ but leaves $(1+GR_s)^2$, so a low-frequency parallel reading is still wrong. If $R_s=0$, then $C_m=C$ whatever the leakage.

## 3. Eliminating resistance and leakage

A real series resistance is absent from the imaginary part of (1):

$$X\equiv-\operatorname{Im}Z=\frac{\omega C}{G^2+\omega^2C^2}. \tag{4}$$

The same quantity follows from the readings:

$$Z=\frac{1}{\omega C_m(D+j)}=\frac{D-j}{\omega C_m(1+D^2)},\qquad X=\frac{1}{\omega C_m(1+D^2)}. \tag{5}$$

Thus $C_m(1+D^2)=1/(\omega X)$ is the capacitance that the meter would display in series mode. Define

$$A\equiv\frac{\omega}{X}=\omega^2C_m(1+D^2). \tag{6}$$

Inserting (4) gives

$$A=\frac{G^2+\omega^2C^2}{C}=\frac{G^2}{C}+\omega^2C. \tag{7}$$

Plotted against $\omega^2$, $A$ is a straight line with slope $C$ and intercept $G^2/C$. Two readings give

$$A_1-A_2=C(\omega_1^2-\omega_2^2),$$

and, after the common factor $4\pi^2$ cancels,

$$\boxed{C=\frac{f_1^2C_{m1}(1+D_1^2)-f_2^2C_{m2}(1+D_2^2)}{f_1^2-f_2^2}} \tag{8}$$

This needs less than a frequency-independent resistance. $R_s$ may differ between the two readings, provided that it is real each time. $G$, in contrast, must be the same.

## 4. Leakage, resistance and a consistency check

The intercept of (7) gives the magnitude of the leakage conductance:

$$|G|=\sqrt{C(A_1-\omega_1^2C)}. \tag{9}$$

A negative radicand means that reading errors exceed the leakage term or that the circuit model fails.

The real parts supply the sign. From (5) and (6), $R\equiv\operatorname{Re}Z=DX=\omega D/A$. From (1), using $G^2+\omega^2C^2=CA$,

$$R_i=R_s+\frac{G}{CA_i}.$$

If $R_s$ is now the same at both frequencies, subtraction removes it:

$$G=\frac{C(R_1-R_2)}{1/A_1-1/A_2},\qquad R_s=R_1-\frac{G}{CA_1}. \tag{10}$$

Two complex readings contain four real numbers, while the model has three unknowns. Equality of (9), up to sign, and (10) is therefore a condition that the full model must satisfy. It does not prove the model. Nor does its failure by itself condemn $C$, because a real but frequency-dependent $R_s$ spoils (10) and leaves (8) intact.

## 5. Worked example: a thin gate oxide

The example is a Si/SiO$_2$ gate capacitor in accumulation at 300 K, with rough typical parameters. The oxide is 1.7 nm thick and the area is 2500 µm². The leakage density is 1 A/cm², with logarithmic slope $b=d\ln J/dV=4\ \mathrm{V^{-1}}$. The leakage conductance is then

$$G=bJ\times\text{area}=4\times1\times2.5\times10^{-5}\ \mathrm S=100\ \mu\mathrm S.$$

The series resistance is 500 Ω. With the accumulation layer of Section 8 included, the capacitance is 42.457 pF. The readings come from integrating the circuit equation in time and projecting the current on the drive, without using (1).

| $f$ | $C_m$ (pF) | $D$ | $C_m(1+D^2)$ (pF) | $A$ (F/s²) |
|---|---:|---:|---:|---:|
| 200 kHz | 38.4845 | 1.99472 | 191.611 | 302.58 |
| 1 MHz | 37.8978 | 0.52699 | 48.423 | 1911.65 |

The parallel readings are 9.4% and 10.7% below the true $C$. At 1 MHz, (2) has the denominator $1.05^2+0.1334^2=1.120$, so most of that error comes from $GR_s$. The series-mode readings err the other way, because they contain the leakage term $G^2/(\omega^2C)$.

With frequencies in MHz, (8) gives

$$C=\frac{0.04\times191.611-1\times48.423}{0.04-1}\ \mathrm{pF}=\frac{-40.76}{-0.96}\ \mathrm{pF}=42.46\ \mathrm{pF}.$$

At 200 kHz, $\omega_1^2C=67.04$ F/s². The intercept is $302.58-67.04=235.54$ F/s², so

$$|G|=\sqrt{42.457\times10^{-12}\times235.54}\ \mathrm S=100.0\ \mu\mathrm S.$$

The real parts of the impedance are $R_1=8284$ Ω and $R_2=1732$ Ω. Equation (10) also gives $G=100.0$ µS, and then $R_s=500$ Ω.

If the resistance is 300 Ω at 1 MHz but still 500 Ω at 200 kHz, (8) again returns 42.457 pF. The signed conductance from (10) becomes 103.05 µS, while (9) stays at 100 µS. The disagreement here reveals a changing resistance, not a wrong capacitance.

## 6. Reading errors and the choice of frequencies

Let a reading of $Z$ have a small relative magnitude error $\rho$ and a small phase error $\phi$ in radians, so that $Z\to Z(1+\rho)e^{j\phi}$. Since $Z=R-jX$,

$$Z(1+\rho+j\phi)\simeq Z+\rho(R-jX)+\phi(X+jR).$$

The imaginary part changes by $-\rho X+\phi R$, so $\delta X=\rho X-\phi R$. With $R/X=D$ and $A=\omega/X$,

$$\frac{\delta A}{A}=-\frac{\delta X}{X}=-\rho+D\phi. \tag{11}$$

Because $C=(A_1-A_2)/(\omega_1^2-\omega_2^2)$,

$$\frac{\delta C}{C}=\frac{\delta A_1-\delta A_2}{A_1-A_2}.$$

If all errors are independent, with standard deviations $\varepsilon$ for magnitude and $\theta$ for phase, their variances add:

$$\frac{\sigma_C}{C}=\frac{\sqrt{\sum_{i=1}^{2}A_i^2(\varepsilon^2+D_i^2\theta^2)}}{|A_1-A_2|}. \tag{12}$$

A magnitude error $\rho$ common to both readings behaves differently: it gives $\delta C/C=-\rho$, with no amplification.

For $\varepsilon=0.1\%$ and $\theta=1$ mrad, the example's two numerator terms are $302.58\times2.231\times10^{-3}=0.675$ and $1911.65\times1.130\times10^{-3}=2.161$ F/s². Their root sum of squares, divided by 1609.07 F/s², is 0.141%. The 1 MHz reading supplies most of this error.

Hold the upper frequency at 1 MHz and vary the lower one. As the two frequencies approach each other, the denominator of (12) vanishes. As $\omega_1\to0$ with $G\ne0$, $A_1$ tends to $G^2/C$, while (3) makes $D_1$ grow as $1/\omega_1$, and so does the phase contribution. An optimum lies between. For the stated errors it is at 163 kHz, with an error of 0.140%, so 200 kHz is practically as good. The error is 0.57% at 10 kHz and 0.44% at 800 kHz. Tests with 200,000 random reading pairs at each of 10, 200 and 800 kHz agreed with (12) within 2% of the predicted error.

With more than two frequencies, fit (7) as a straight line in $\omega^2$, weighting each $A_i$ by the inverse of $A_i^2(\varepsilon^2+D_i^2\theta^2)$. Curvature beyond the errors signals a departure from the model.

## 7. Departures from the circuit model

### Series inductance

A series inductance $L$ adds $+j\omega L$ to $Z$, so $X$ becomes $X-\omega L$. The apparent ordinate is

$$A'=\frac{\omega}{X-\omega L}=\frac{A}{1-LA}.$$

The difference of two such ordinates is

$$A'_1-A'_2=\frac{A_1(1-LA_2)-A_2(1-LA_1)}{(1-LA_1)(1-LA_2)}=\frac{A_1-A_2}{(1-LA_1)(1-LA_2)},$$

because the products $LA_1A_2$ cancel. The estimate from (8) is therefore

$$C_{\rm est}=\frac{C}{(1-LA_1)(1-LA_2)}\simeq C[1+L(A_1+A_2)], \tag{13}$$

where the last form needs $|LA_i|\ll1$. One microhenry raises the example's estimate by 0.22%. Since $A$ contains $\omega^2C$, raising the upper frequency eventually makes this error serious.

### Leakage that changes between readings

If the conductance is $G_i$ at reading $i$, (7) becomes $A_i=G_i^2/C+\omega_i^2C$. Subtraction and division give

$$C_{\rm est}-C=\frac{G_1^2-G_2^2}{C(\omega_1^2-\omega_2^2)}. \tag{14}$$

If $G$ rises by 5% before the 1 MHz reading, numerator and denominator are both negative, and $C$ is overestimated by 1.5%. Such a rise could come from electrical stress during the measurement. Repeating the first reading after the second exposes a lasting drift.

### Capacitance that changes with frequency

Let the capacitance be $C_1$ at $\omega_1$ and $C_2$ at $\omega_2$, with $G$ fixed. Then

$$C_{\rm est}=\frac{\omega_1^2C_1-\omega_2^2C_2+G^2(1/C_1-1/C_2)}{\omega_1^2-\omega_2^2}.$$

Subtract $C_2$ and use $1/C_1-1/C_2=-(C_1-C_2)/(C_1C_2)$:

$$C_{\rm est}-C_2=(C_1-C_2)\,\frac{\omega_1^2-G^2/(C_1C_2)}{\omega_1^2-\omega_2^2}. \tag{15}$$

In the example the fraction is about 0.10. A capacitance 1% larger at 200 kHz than at 1 MHz would put the estimate about 0.1% above the 1 MHz value. With $G$ fixed, the result then belongs mainly to the upper frequency, but it is not a mean of the two capacitances in general: without leakage the fraction is negative. In a real dielectric, a capacitance that changes with frequency is accompanied by a frequency-dependent loss, which changes the conductance between the readings. This can matter more than the 0.1% found here: by (14), a rise of $G$ by only 0.4% already shifts the example's estimate by about 0.12%.

### Distributed resistance

Suppose that the resistance lies in a uniform electrode contacted along one edge, while the opposite electrode is an equipotential. Let $R_d$ be the total resistance from the contacted edge to the far edge, $y$ the total admittance of the capacitor, and $s$ the fractional distance from the contact. Voltage and current obey

$$\frac{dV}{ds}=-R_dI,\qquad \frac{dI}{ds}=-yV,\qquad I(1)=0.$$

Differentiating the first equation gives $V''=R_dyV=\kappa^2V$, with $\kappa^2=R_dy$. The condition at the far edge selects $V=V_1\cosh[\kappa(1-s)]$, and then $I=(\kappa/R_d)V_1\sinh[\kappa(1-s)]$. At the contact,

$$Z=\frac{V(0)}{I(0)}=\frac{R_d}{\kappa}\coth\kappa=\frac{1}{y}\,\kappa\coth\kappa.$$

For small $|\kappa|$, $\kappa\coth\kappa=1+\kappa^2/3-\kappa^4/45+\cdots$, so

$$Z\simeq\frac1y+\frac{R_d}{3}-\frac{R_d^2y}{45}. \tag{16}$$

The second term is an ordinary series resistance. The imaginary part of the third is $-\omega R_d^2C/45$, which has the form $\omega L_{\rm eff}$ with

$$L_{\rm eff}=-\frac{R_d^2C}{45}.$$

Distributed resistance thus acts at this order like a negative inductance, and by (13) it lowers the estimate.

If all of the example's 500 Ω arises in this way, $R_d=1500$ Ω and $L_{\rm eff}=-2.12$ µH. Equation (13) predicts a shift of $-0.47\%$. A ladder of 1000 resistor–capacitor sections gives $-0.45\%$. The small difference is consistent with the terms dropped in (16), since $|\kappa^2|$ is about 0.43 at 1 MHz. These figures take the leakage conductance as uniform over the electrode. In the example the dc leakage current of 25 µA lowers the bias at the far edge by about $25\ \mu\mathrm A\times1500\ \Omega/2=19$ mV, which makes the local conductance there about 7% smaller. This changes the shift somewhat and is not included here.

The consistency check responds weakly here: (9) gives 99.797 µS and (10) gives 99.553 µS. Whether a difference of 0.24 µS can be seen depends on the errors of both values, so an apparently successful check does not exclude a distributed resistance.

## 8. Relation to a real gate stack

The parameters describe a thin silicon gate oxide only roughly. Leakage depends strongly on thickness and bias, and series resistance on layout and contacts; 500 Ω would be high for a structure designed for low resistance. With 1.2 V across the oxide the field is 7.1 MV/cm, which is high but below a rough breakdown scale of 10 MV/cm. Stress can still change the leakage. Real devices can break the assumptions of constant $G$ and lumped $R_s$; for the cases above, the resulting shifts are $+1.5\%$ and $-0.45\%$ of $C$.

The extracted capacitance belongs to the whole stack. The model treats the gate electrode as an ideal metal; a polysilicon gate would add a further series capacitance. It places the accumulation charge at a mean depth of 1 nm in silicon. With relative permittivities of 3.9 for the oxide and 11.7 for silicon, this adds $1\times3.9/11.7=0.33$ nm of equivalent oxide thickness. Treating $C$ as oxide alone therefore gives 2.03 nm instead of 1.70 nm. The two-frequency correction cannot separate these layers. The sheet density of carriers divided by the 1 nm depth is about $1.5\times10^{20}\ \mathrm{cm^{-3}}$. This is a scale for the carrier density, not its exact mean, but it is high enough for degeneracy to matter, so a nondegenerate accumulation formula would be unsuitable. The fixed depth is itself a rough substitute for a quantum-mechanical charge profile.

Interface traps add a frequency-dependent branch beside the accumulation capacitance. For an assumed density of $10^{12}\ \mathrm{eV^{-1}\,cm^{-2}}$ and a single response time scanned from 0.1 ns to 1 ms, the largest shift found is 0.28%, relative to the stack without traps. This estimate does not carry over to depletion, where the semiconductor capacitance is smaller and the traps weigh more.

The ac signal must also be small. For leakage proportional to $e^{bv\cos\omega t}$, with $v$ the peak ac voltage, the linear and cubic terms of the exponential contribute

$$bv\cos\omega t+\frac{(bv)^3}{6}\cos^3\omega t$$

to the odd part. Since $\cos^3\omega t$ contains $\tfrac34\cos\omega t$, the fundamental conductance is $G[1+(bv)^2/8]$ at leading order. A peak of 35.4 mV raises $G$ by 0.25%. If this peak is applied at the terminals, the drop on $R_s$ leaves slightly different amplitudes across the capacitor at the two frequencies. The rise of $G$ is still nearly the same at both, so by itself it shifts $C$ by only about $-10$ parts per million. This estimate omits the harmonic and rectified voltages that the leakage current produces across $R_s$. They contribute a shift of similar size and opposite sign, so the figure gives only the scale of a negligible error, not its sign. The estimate also takes $C$ as independent of voltage. A bias-dependent capacitance adds $C''v^2/8$ to the fundamental, with $C''=d^2C/dV^2$; equation (8) does not remove this term, and it matters where the capacitance–voltage curve bends strongly.

The dc leakage current drops 12.5 mV across $R_s$. This moves the voltage axis of a capacitance–voltage curve, and (8) does not correct it. Subtract the drop from the applied bias separately, using the dc resistance of the same path.

## 9. Order of calculation

1. Take $C_m$ and $D$ at two frequencies, at the same bias and ac amplitude, after correcting for the fixture. Repeat the first reading to detect drift.
2. Form $A_i=\omega_i^2C_{mi}(1+D_i^2)$ and obtain $C$ from (8). If the meter reports series-mode capacitance, use it directly in place of $C_m(1+D^2)$.
3. Find $|G|$ from (9), and the signed $G$ and $R_s$ from (10). Compare the two conductances within their errors.
4. Evaluate (12) with the meter's errors at the actual impedance, and (13) with the estimated inductance. Choose the frequencies so that both are acceptable.

The numerical output below gives the remaining digits of the example.

## Table of computed values

```
Oxide thickness: 1.7 nm
Accumulation centroid: 1 nm
Relative permittivity of oxide: 3.9
Relative permittivity of silicon: 11.7
Area: 2500 um2
Leakage current density: 1 A/cm2
Logarithmic leakage slope: 4 1/V
True C: 42.4566 pF
True C per area: 1.6983 uF/cm2
True G: 100.0000 uS
True Rs: 500.000 ohm
200 kHz parallel reading Cm: 38.4845 pF
200 kHz reading D: 1.99472
200 kHz series-mode capacitance: 191.6108 pF
200 kHz ordinate A: 302.580 F/s2
200 kHz error of Cm: -9.36 %
1000 kHz parallel reading Cm: 37.8978 pF
1000 kHz reading D: 0.52699
1000 kHz series-mode capacitance: 48.4227 pF
1000 kHz ordinate A: 1911.653 F/s2
1000 kHz error of Cm: -10.74 %
Recovered C: 42.4566 pF
Recovered G from intercept: 100.0000 uS
Recovered G from real parts: 100.0000 uS
Recovered Rs: 500.000 ohm
Changed Rs at 1 MHz: 300 ohm
C with changed Rs: 42.4566 pF
Signed G with changed Rs: 103.052 uS
Relative magnitude error of Z: 0.1 %
Phase error of Z: 1 mrad
Error of C, 10 kHz with 1 MHz: 0.569 %
Error of C, 200 kHz with 1 MHz: 0.141 %
Error of C, 800 kHz with 1 MHz: 0.438 %
Best lower frequency: 163 kHz
Error of C at best lower frequency: 0.140 %
Assumed series inductance: 1 uH
C shift from inductance: 0.222 %
Assumed rise of G before 1 MHz reading: 5 %
C shift from leakage drift: 1.500 %
Distributed total resistance: 1500 ohm
Its effective inductance: -2.123 uH
C shift from distributed resistance: -0.454 %
Predicted distributed shift: -0.468 %
Distributed case, G from intercept: 99.797 uS
Distributed case, G from real parts: 99.553 uS
Assumed interface-trap density: 1.0e+12 1/(eV cm2)
Largest C shift from traps: 0.284 %
Peak ac amplitude: 35.36 mV
Rise of G from ac amplitude: 0.250 %
C shift from ac amplitude: -10.2 ppm
DC voltage drop on Rs: 12.50 mV
Oxide field at 1.2 V across oxide: 7.06 MV/cm
Mean accumulation density: 1.52e+20 1/cm3
Thickness if C were oxide alone: 2.033 nm
```
